\section*{Ghost phonon polaritons on obliquely cut hBN: which parameter controls what?}

\subsection*{Question}

I have a bulk hBN crystal whose surface is cut obliquely to the layers, so the optic axis makes an angle $t$ with the surface. For the electrostatic surface mode I was given
\begin{equation}
\varepsilon_\perp\varepsilon_\parallel k_x^2+\varepsilon_\perp\varepsilon_{zz}k_y^2=\varepsilon_d^2\,(k_x^2+k_y^2),\qquad \varepsilon_{zz}<0 ,
\label{eq:given}
\end{equation}
together with the statement that $k_z$ in the crystal is complex even without loss. Where does this come from? What happens when the tilt, the permittivities, the frequency or the wavevector becomes small or large, and where are the crossovers?

\subsection*{Answer}

All the material constants in \eqref{eq:given} combine into one critical angle $t_c$. The mode exists for $t\le t_c$, and its wavevector lies at an angle $\theta$ to the $x$ axis given by
\begin{equation}
\sin\theta=\frac{\cos t_c}{\cos t}.
\label{eq:master}
\end{equation}
The largest ratio of oscillation to decay inside the crystal, over all tilts, depends on $|\varepsilon_\perp|/\varepsilon_d$ and not on $\varepsilon_\parallel$. The derivation comes first, then the limits, then numbers.

\subsubsection*{Conventions and dimensional analysis}

The crystal fills $z<0$ and a medium of permittivity $\varepsilon_d>0$ fills $z>0$. The optic axis, taken as the layer normal, is $\mathbf c=(\cos t,0,\sin t)$ with $0\le t\le 90^\circ$. Thus $t=90^\circ$ is a surface parallel to the layers and $t=0$ is a surface perpendicular to them. The relative permittivities $\varepsilon_\parallel$ (along $\mathbf c$) and $\varepsilon_\perp$ (across it) are real. The tensor components needed are
\begin{equation}
\varepsilon_{zz}=\varepsilon_\perp\cos^2t+\varepsilon_\parallel\sin^2t,\qquad
\varepsilon_{xz}=(\varepsilon_\parallel-\varepsilon_\perp)\sin t\cos t .
\end{equation}

The in-plane wavevector is $q(\cos\theta,\sin\theta)$. I assume $q^2\gg|\varepsilon|\,\omega^2/c^2$ for each permittivity, so that $\mathbf E=-\nabla\phi$ and $\nabla\cdot(\varepsilon\nabla\phi)=0$. This problem contains no length except $1/q$. Multiplying all permittivities by a common factor changes nothing either. I consider the band where $\varepsilon_\perp<0<\varepsilon_\parallel$, which leaves three dimensionless parameters: $t$ and
\begin{equation}
a=\frac{|\varepsilon_\perp|}{\varepsilon_d},\qquad b=\frac{\varepsilon_\parallel}{\varepsilon_d}.
\end{equation}
Hence $\theta$ is a function of $(a,b,t)$ alone, and every depth is $1/q$ times such a function.

\subsubsection*{Deriving the mode}

Let $\phi\propto e^{i\mathbf q\cdot\mathbf r+ik_zz}$ in the crystal and $\phi\propto e^{i\mathbf q\cdot\mathbf r-qz}$ above it. In the plane spanned by $\mathbf q$ and $z$, the permittivity is a $2\times2$ block with elements $A$, $C=\varepsilon_{xz}\cos\theta$ and $\varepsilon_{zz}$, where $A=\varepsilon_\perp+(\varepsilon_\parallel-\varepsilon_\perp)\cos^2t\cos^2\theta$. The field equation is
\begin{equation}
Aq^2+2Cqk_z+\varepsilon_{zz}k_z^2=0 .
\end{equation}
With $\Delta=A\varepsilon_{zz}-C^2>0$, the root that decays towards $z\to-\infty$ is
\begin{equation}
k_z=-\frac{\varepsilon_{xz}k_x}{\varepsilon_{zz}}-i\kappa,\qquad \kappa=\frac{q\sqrt{\Delta}}{|\varepsilon_{zz}|}.
\label{eq:kz}
\end{equation}
For $\Delta<0$ both roots are real and the field does not decay.

Continuity of $\phi$ and of the normal displacement gives $\varepsilon_dq=-\varepsilon_{zz}\kappa$. This requires $\varepsilon_{zz}<0$ and $\Delta=\varepsilon_d^2$. Multiplying out the determinant,
\begin{equation}
\Delta=\varepsilon_\perp\varepsilon_\parallel\cos^2\theta+\varepsilon_\perp\varepsilon_{zz}\sin^2\theta ,
\end{equation}
which is \eqref{eq:given}. The real part of $k_z$ comes from the off-diagonal element $\varepsilon_{xz}$, so it needs no loss.

\subsubsection*{Collapse to one angle}

A determinant does not change when the axes are rotated within the plane of $\mathbf q$ and $z$. Let $\beta$ be the angle between $\mathbf c$ and the normal of that plane, so that $\cos\beta=\sin\theta\cos t$ for $\theta$ between $0$ and $90^\circ$. The principal values of the block are $\varepsilon_\perp$ and $\varepsilon_\perp\cos^2\beta+\varepsilon_\parallel\sin^2\beta$. Setting their product equal to $\varepsilon_d^2$ fixes $\beta=t_c$, with
\begin{equation}
\sin^2t_c=\frac{a^2-1}{a(a+b)},\qquad \cos^2t_c=\frac{ab+1}{a(a+b)} .
\label{eq:tc}
\end{equation}
This is \eqref{eq:master}. A solution needs $a>1$ and $t\le t_c$. Since $\cos^2t_c>0$, a surface parallel to the layers carries no such mode in this band. The other three directions follow from the signs of $k_x$ and $k_y$, which enter \eqref{eq:given} squared.

For $k_x>0$, write $k_z=q(\rho-i)/g$. Equations \eqref{eq:kz} and \eqref{eq:tc} give
\begin{equation}
g=a\cos^2t-b\sin^2t,\qquad
\rho=(a+b)\sin t\sqrt{\sin^2t_c-\sin^2t}.
\label{eq:rho}
\end{equation}
The amplitude falls by a factor $e$ over the depth $g/q$, and $\rho=\mathrm{Re}\,k_z/\kappa$ measures the ghost character: the phase advances by $\rho$ radians over that depth.

\subsubsection*{Tilt: small, optimal, critical}

\textbf{Small tilt.} Expanding \eqref{eq:master} and \eqref{eq:rho} about $t=0$ (angles in radians),
\begin{align}
\theta&=\frac{\pi}{2}-t_c+\frac{t^2}{2}\cot t_c+\dots,\\
\rho&=(a+b)\sin t_c\left[t-\left(\frac16+\frac{1}{2\sin^2t_c}\right)t^3+\dots\right],\\
g&=a-(a+b)t^2+\dots
\end{align}
The ghost oscillation is linear in the off-cut, while direction and depth change quadratically.

\textbf{Near the critical tilt.} Put $u=t_c-t$. Then
\begin{align}
\cos^2\theta&=2u\tan t_c-(1+3\tan^2t_c)u^2+\dots,\\
\rho&\simeq(a+b)\sin t_c\sqrt{u\sin2t_c}.
\end{align}
The wavevector swings round to the $y$ axis and the oscillation dies as a square root. At $t=t_c$ the depth is $1/(aq)$, against $a/q$ at $t=0$.

\textbf{Crossover.} The product $\sin^2t\,(\sin^2t_c-\sin^2t)$ is largest at $\sin^2t=\tfrac12\sin^2t_c$, which gives
\begin{equation}
\rho_{\max}=\frac12\left(a-\frac1a\right).
\label{eq:rmax}
\end{equation}
Here $b$ has cancelled: $\varepsilon_\parallel$ shifts the best tilt and leaves the best ratio unchanged. The two leading laws for $\rho$ intersect where $t^2=(t_c-t)\sin2t_c$, or
\begin{equation}
t_\times=\frac12\left[\sqrt{\sin^22t_c+4t_c\sin2t_c}-\sin2t_c\right].
\end{equation}

If $\rho_{\max}>1$, the oscillation outruns the decay between the two tilts
\begin{equation}
\sin^2t_\pm=\frac{\sin^2t_c}{2}\pm\sqrt{\frac{\sin^4t_c}{4}-\frac{1}{(a+b)^2}} .
\label{eq:window}
\end{equation}
A separate crossover concerns confinement. The depths on the two sides are equal when $g=1$, that is at $\sin^2t=(a-1)/(a+b)$. At smaller tilts the field reaches deeper into the crystal than into the cover.

\subsubsection*{In-plane permittivity: weak and strong}

\textbf{Weak, $a=1+\eta$ with small $\eta$.}
\begin{align}
\sin^2t_c&=\frac{2\eta}{1+b}-\frac{(b+3)\eta^2}{(1+b)^2}+\dots,\\
\rho_{\max}&=\eta-\frac{\eta^2}{2}+\dots
\end{align}
The permitted tilt opens as $\sqrt\eta$, and the oscillation remains slower than the decay.

\textbf{Strong, $a\to\infty$ at fixed $b$ and $t<90^\circ$.}
\begin{align}
\cos^2t_c&=\frac ba+\frac{1-b^2}{a^2}+\dots,\\
\rho&=\frac a2\sin2t+\frac b2\left(\sin2t-\tan t\right)+\dots
\end{align}
The direction closes on the $x$ axis as $\theta\simeq\sqrt{b/a}/\cos t$.

\textbf{Crossovers.} From \eqref{eq:rmax}, $\rho_{\max}=1$ at $a=1+\sqrt2$. At a fixed tilt $0<t<90^\circ$ the mode appears at a threshold above 1, found from $ag=1$:
\begin{equation}
a_{\min}=\frac{b\sin^2t+\sqrt{b^2\sin^4t+4\cos^2t}}{2\cos^2t}.
\label{eq:amin}
\end{equation}
Just above it,
\begin{equation}
\cos^2\theta\simeq\frac{\sqrt{b^2\sin^4t+4\cos^2t}}{a_{\min}(a_{\min}+b)\cos^2t}\,(a-a_{\min}),
\end{equation}
so $\rho=(a+b)\sin t\cos t\cos\theta$ switches on as a square root.

\subsubsection*{Axial permittivity and cover}

At fixed $a$, the two ends in $b$ are
\begin{align}
\cos^2t_c&=\frac1{a^2}+\frac{a^2-1}{a^3}\,b+\dots &&(b\ll a),\\
\sin^2t_c&=\frac{a^2-1}{ab}\left(1-\frac ab+\dots\right) &&(b\gg a).
\end{align}
The crossover is $b=a$, where $\sin^2t_c$ has dropped to half its $b\to0$ value. At a fixed nonzero tilt, $b$ must stay below $(a^2\cos^2t-1)/(a\sin^2t)$.

The cover changes $a$ and $b$ together. With $p=|\varepsilon_\perp|$,
\begin{equation}
\sin^2t_c=\frac{p^2-\varepsilon_d^2}{p(p+\varepsilon_\parallel)},\qquad
\rho_{\max}=\frac{p}{2\varepsilon_d}-\frac{\varepsilon_d}{2p}.
\end{equation}
For $\varepsilon_d\ll p$, the critical tilt saturates with a quadratic correction in $\varepsilon_d$, while $\rho_{\max}$ grows as $1/\varepsilon_d$. For $\varepsilon_d=p(1-\xi)$ with small $\xi$, $\sin^2t_c\simeq2p\xi/(p+\varepsilon_\parallel)$ and $\rho_{\max}\simeq\xi$. The range of permitted tilts closes at $\varepsilon_d=p$.

\subsubsection*{Frequency and wavevector}

For the frequency dependence I use a lossless one-oscillator model in wavenumbers $\nu=\omega/2\pi c$:
\begin{equation}
\varepsilon_\perp=\varepsilon_\infty\frac{\nu_L^2-\nu^2}{\nu_T^2-\nu^2},\qquad \nu_T<\nu<\nu_L,
\end{equation}
with constant $\varepsilon_\parallel$. Inverting it gives the frequency belonging to any value of $a$:
\begin{equation}
\nu^2=\frac{\varepsilon_\infty\nu_L^2+a\varepsilon_d\nu_T^2}{\varepsilon_\infty+a\varepsilon_d}.
\label{eq:invert}
\end{equation}
Near the lower end, $a\simeq\varepsilon_\infty(\nu_L^2-\nu_T^2)/[2\varepsilon_d\nu_T(\nu-\nu_T)]$, hence $\theta\propto\sqrt{\nu-\nu_T}$ while $q^2\gg|\varepsilon_\perp|\omega^2/c^2$. The upper end is $a=a_{\min}$, where $\theta=90^\circ$.

Since frequency depends on the direction of $\mathbf q$ and not on its length, the group velocity is perpendicular to $\mathbf q$ and scales as $1/q$:
\begin{equation}
v_g=\frac{2\pi c}{q}\frac{d\nu}{d\theta},\qquad
\frac{d\nu}{d\theta}=\frac{\sin2\theta\cos^2t}{|U'(a)|\,|a'(\nu)|},
\label{eq:vg}
\end{equation}
where $U=\cos^2t_c$ and
\begin{equation}
|U'|=\frac{a^2b+2a+b}{a^2(a+b)^2},\qquad
|a'|=\frac{2\varepsilon_\infty\nu(\nu_L^2-\nu_T^2)}{\varepsilon_d(\nu^2-\nu_T^2)^2}.
\end{equation}
Both $U(a)$ and $a(\nu)$ decrease, so $\theta$ rises with frequency. At fixed $q$ and $t>0$, $v_g$ vanishes as $\cos\theta$ at the upper end of the band.

\subsubsection*{Numbers for an hBN-type model}

The following parameters are assumed, so the results belong to the model: $\nu_T=$ 1400 cm$^{-1}$, $\nu_L=$ 1600 cm$^{-1}$, $\varepsilon_\infty=$ 5 and $\varepsilon_\parallel=$ 3. The cover is vacuum, $\varepsilon_d=$ 1. I choose $\nu=$ 1500 cm$^{-1}$, an off-cut $t=$ 20$^\circ$ and an in-plane period $2\pi/q=$ 300 nm. The electrostatic premise then involves the small parameter $|\varepsilon_\perp|\omega^2/(c^2q^2)=$ 0.011.

These inputs give $a=$ 5.34, $b=$ 3.00 and $t_c=$ 51.8$^\circ$. At the chosen off-cut:
\begin{itemize}
\item the wavevector lies at $\theta=$ 41.1$^\circ$ to the $x$ axis;
\item the decay depth in the crystal is 209 nm;
\item the period along $z$ is $2\pi g/(\rho q)=$ 649 nm;
\item $\rho=$ 2.02, so the phase turns faster than the amplitude decays;
\item the group speed is 0.00491$\,c$.
\end{itemize}

The next table follows the tilt at the same frequency. Its last two columns are the leading small-tilt and near-critical laws for $\rho$.

\begin{center}
\begin{tabular}{cccccc}
$t$ (deg) & $\theta$ (deg) & $g$ & $\rho$ & small $t$ & near $t_c$\\
\hline
5 & 38.3 & 5.28 & 0.568 & 0.573 & 5.85\\
20 & 41.1 & 4.37 & 2.02 & 2.29 & 4.82\\
35 & 49.0 & 2.60 & 2.57 & 4.01 & 3.50\\
50 & 74.0 & 0.448 & 1.13 & 5.73 & 1.16
\end{tabular}
\end{center}

The crossovers of the model are:
\begin{itemize}
\item \textbf{Best tilt:} 33.8$^\circ$, with $\rho_{\max}=$ 2.58. The leading laws intersect at $t_\times=$ 32.7$^\circ$.
\item \textbf{Tilt window for $\rho>1$:} from 8.95$^\circ$ to 50.4$^\circ$.
\item \textbf{Equal depths on both sides:} $t=$ 46.2$^\circ$.
\item \textbf{Upper frequency end at the chosen off-cut:} $a_{\min}=$ 1.28, or 1561 cm$^{-1}$.
\item \textbf{Frequency below which some tilt gives $\rho>1$:} 1538 cm$^{-1}$, from $a=1+\sqrt2$ in \eqref{eq:invert}.
\item \textbf{Largest $\varepsilon_\parallel$ at the chosen off-cut and frequency:} 38.7.
\end{itemize}

To design an off-cut, first choose the frequency so that \eqref{eq:rmax} gives the desired ghost ratio. Then cut at $\sin t=\sin t_c/\sqrt2$, and set the depth through $q$.